# Self-consistent stiffness of a solid with spherical pores: a numerical check

```python
"""Self-consistent elasticity of a solid with empty spherical pores.

Result under test: for matrix Poisson ratio 0.2 the self-consistent scheme
gives E/E0 = 1 - 2p, with the Poisson ratio fixed at 0.2, and it has no
solution with positive moduli for porosity p >= 1/2.
Symbols: K bulk modulus, G shear modulus, E Young modulus, nu Poisson ratio,
p porosity; suffix 0 marks the matrix. P and Q are the ratios of pore strain
to remote strain for dilatation and for shear.
Symmetric tensors are expanded in an orthonormal basis of six tensors, so
stiffness is a 6 x 6 matrix.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import solve_bvp
from scipy.optimize import brentq

# Orthonormal basis of symmetric second-rank tensors
basis = np.zeros((6, 3, 3))
for i in range(3):
    basis[i, i, i] = 1.0
for a, (i, j) in enumerate([(1, 2), (0, 2), (0, 1)], start=3):
    basis[a, i, j] = basis[a, j, i] = np.sqrt(0.5)
unit6 = np.eye(6)
trace_dir = np.array([1, 1, 1, 0, 0, 0]) / np.sqrt(3)
J = np.outer(trace_dir, trace_dir)

# Directions and weights for averages over the unit sphere
cosines, gl_weights = np.polynomial.legendre.leggauss(8)
angles = 2 * np.pi * np.arange(12) / 12
normals = np.array([[np.sqrt(1 - c * c) * np.cos(f),
                     np.sqrt(1 - c * c) * np.sin(f), c]
                    for c in cosines for f in angles])
weights = np.repeat(gl_weights / 2, 12) / 12


def stiffness(K, G):
    return 3 * K * J + 2 * G * (unit6 - J)


def moduli_from(E, nu):
    return E / (3 * (1 - 2 * nu)), E / (2 * (1 + nu))


def young_poisson(C):
    S = np.linalg.inv(C)
    return 1 / S[0, 0], -S[0, 1] / S[0, 0]


def pore_strain_operator(C):
    """Pore strain per remote strain, from the Green operator of medium C."""
    C4 = np.einsum('aij,ab,bkl->ijkl', basis, C, basis)
    acoustic = np.einsum('ijkl,nj,nl->nik', C4, normals, normals)
    inverse = np.linalg.inv(acoustic)
    projected = np.einsum('aij,nj->nai', basis, normals)
    green = np.einsum('n,nai,nik,nbk->ab', weights, projected, inverse,
                      projected)
    return np.linalg.inv(unit6 - green @ C)


def strain_factors(nu):
    A = pore_strain_operator(stiffness(*moduli_from(1.0, nu)))
    return trace_dir @ A @ trace_dir, A[5, 5]


def ratio_mismatch(nu, p, nu0):
    P, Q = strain_factors(nu)
    K, G = moduli_from(1.0, nu)
    K0, G0 = moduli_from(1.0, nu0)
    return (K / G) / (K0 / G0) * (1 - p * Q) - (1 - p * P)


def self_consistent(p, nu0):
    """Effective stiffness for E0 = 1, checked in the full tensor equation."""
    nu = brentq(ratio_mismatch, -0.999, 0.4999, args=(p, nu0), xtol=1e-13)
    P, Q = strain_factors(nu)
    K0, G0 = moduli_from(1.0, nu0)
    K, G = K0 * (1 - p * P), G0 * (1 - p * Q)
    assert K > 0 and G > 0
    C, C0 = stiffness(K, G), stiffness(K0, G0)
    residual = C - C0 @ (unit6 - p * pore_strain_operator(C))
    assert np.max(np.abs(residual)) < 1e-7
    return C


# Pore strain factors: Green operator against the cavity formulas
nu_grid = np.linspace(-0.95, 0.45, 29)
factors = np.array([strain_factors(nu) for nu in nu_grid])
P_formula = 3 * (1 - nu_grid) / (2 * (1 - 2 * nu_grid))
Q_formula = 15 * (1 - nu_grid) / (7 - 5 * nu_grid)
assert np.allclose(factors[:, 0], P_formula, rtol=1e-9)
assert np.allclose(factors[:, 1], Q_formula, rtol=1e-9)
assert np.all(np.diff(factors[:, 0]) > 0)
assert np.all(np.diff(factors[:, 1]) < 0)
larger_factor = factors.max(axis=1)
smallest_max = larger_factor.min()
nu_at_smallest = nu_grid[larger_factor.argmin()]
assert abs(smallest_max - 2) < 1e-9 and abs(nu_at_smallest - 0.2) < 1e-9

# Shear field around a cavity: equilibrium, free surface, surface strain
x, y, z, nu_s = sp.symbols('x y z nu', real=True)
X = sp.Matrix([x, y, z])
e = sp.Matrix([[1, 2, 0], [2, -3, 1], [0, 1, 2]])
radius = sp.Integer(3)
r = sp.sqrt(x**2 + y**2 + z**2)
v = e * X
q = (X.T * v)[0]
A_s = sp.Rational(5, 2) / (7 - 5 * nu_s)
B_s = 3 * A_s / 5
u = (v + A_s * radius**3 * (2 * (1 - 2 * nu_s) * v / r**3 + 3 * q * X / r**5)
     + B_s * radius**5 * (2 * v / r**5 - 5 * q * X / r**7))
div_u = sum(sp.diff(u[i], X[i]) for i in range(3))
outside = {x: 2, y: 3, z: 6}
surface = {x: 1, y: 2, z: 2}
for i in range(3):
    navier = (sp.diff(div_u, X[i]) / (1 - 2 * nu_s)
              + sum(sp.diff(u[i], s, 2) for s in X))
    assert sp.simplify(navier.subs(outside)) == 0
    traction = 2 * nu_s / (1 - 2 * nu_s) * div_u * X[i] + sum(
        (sp.diff(u[i], X[j]) + sp.diff(u[j], X[i])) * X[j] for j in range(3))
    assert sp.simplify(traction.subs(surface)) == 0
    expected = 15 * (1 - nu_s) / (7 - 5 * nu_s) * v[i]
    assert sp.simplify((u[i] - expected).subs(surface)) == 0

# The straight line for matrix Poisson ratio 0.2, and its uniqueness
nu0 = 0.2
C0_unit = stiffness(*moduli_from(1.0, nu0))
A_matrix = pore_strain_operator(C0_unit)
porosities = [0.05, 0.1, 0.2, 0.3, 0.4, 0.45, 0.49]
table = []
for p in porosities:
    E_sc, nu_sc = young_poisson(self_consistent(p, nu0))
    assert abs(E_sc - (1 - 2 * p)) < 1e-8 and abs(nu_sc - 0.2) < 1e-7
    scan = [ratio_mismatch(nu, p, nu0) for nu in np.linspace(-0.99, 0.49, 60)]
    assert np.count_nonzero(np.diff(np.sign(scan))) == 1
    C_mt = (1 - p) * C0_unit @ np.linalg.inv((1 - p) * unit6 + p * A_matrix)
    E_mt, nu_mt = young_poisson(C_mt)
    assert abs(E_mt - (1 - p) / (1 + p)) < 1e-9 and abs(nu_mt - 0.2) < 1e-9
    table.append((p, E_sc, nu_sc, E_mt))


def hollow_sphere(p):
    """Bulk modulus ratio and pore strain of a hollow sphere, outer radius 1."""
    K0, G0 = moduli_from(1.0, nu0)
    inner = p ** (1 / 3)

    def stress(R, disp, slope):
        return (K0 + 4 * G0 / 3) * slope + 2 * (K0 - 2 * G0 / 3) * disp / R

    def equations(R, w):
        return np.vstack([w[1], 2 * w[0] / R**2 - 2 * w[1] / R])

    def ends(left, right):
        return np.array([stress(inner, *left), right[0] - 1])

    mesh = np.linspace(inner, 1, 80)
    sol = solve_bvp(equations, ends, mesh, np.vstack([mesh, np.ones(80)]),
                    tol=1e-8, max_nodes=20000)
    assert sol.success
    K_ratio = stress(1.0, *sol.sol(1.0)) / (3 * K0)
    return K_ratio, sol.sol(inner)[0] / inner


hollow = []
for p in (0.1, 0.3, 0.5, 0.7):
    K_ratio, pore_strain = hollow_sphere(p)
    assert abs(K_ratio - (1 - p * pore_strain)) < 1e-6
    assert abs(K_ratio - (1 - p) / (1 + p)) < 1e-6
    hollow.append((p, K_ratio, pore_strain))

# The threshold for other matrix Poisson ratios
threshold = []
for nu_m in (0.0, 0.1, 0.3, 0.45):
    for p in (0.49, 0.4999):
        E_near, nu_near = young_poisson(self_consistent(p, nu_m))
        threshold.append((nu_m, p, E_near, nu_near))
    assert 0 < E_near < 2e-3 and abs(nu_near - 0.2) < 2e-3

# Worked example: round model parameters
E0, p_film = 10.0, 0.3
K0, G0 = moduli_from(E0, nu0)
C_film = E0 * self_consistent(p_film, nu0)
E_film, nu_film = young_poisson(C_film)
K_film = trace_dir @ C_film @ trace_dir / 3
G_film = C_film[5, 5] / 2
# Film under equal in-plane strain with a free top face
in_plane = C_film[0, 0] + C_film[0, 1] - 2 * C_film[0, 2]**2 / C_film[2, 2]
# Strain along one axis only in the plane, with a free top face
plane_strain = C_film[0, 0] - C_film[0, 2]**2 / C_film[2, 2]
assert abs(in_plane - E0 * (1 - 2 * p_film) / (1 - nu0)) < 1e-6
assert abs(plane_strain - E0 * (1 - 2 * p_film) / (1 - nu0**2)) < 1e-6
hartree = constants.physical_constants['Hartree energy'][0]
bohr = constants.physical_constants['Bohr radius'][0]
atomic_pressure_GPa = hartree / bohr**3 / 1e9
E_other, nu_other = young_poisson(self_consistent(p_film, 0.3))

P02, Q02 = strain_factors(0.2)
print(f"pore strain factors at nu = 0.2: P = {P02:.6f}, Q = {Q02:.6f}")
print(f"smallest max(P,Q) on grid = {smallest_max:.6f}"
      f" at nu = {nu_at_smallest:.3f}")
print("matrix nu0 = 0.2: p, E/E0 self-consistent, nu, E/E0 Mori-Tanaka")
for p, E_sc, nu_sc, E_mt in table:
    print(f"  {p:.2f}  {E_sc:.6f}  {nu_sc:.6f}  {E_mt:.6f}")
print("hollow sphere, nu0 = 0.2: p, K/K0, pore strain / mean strain")
for p, K_ratio, pore_strain in hollow:
    print(f"  {p:.2f}  {K_ratio:.6f}  {pore_strain:.6f}")
print("near threshold: nu0, p, E/E0, effective nu")
for nu_m, p, E_near, nu_near in threshold:
    print(f"  {nu_m:.2f}  {p:.4f}  {E_near:.6f}  {nu_near:.6f}")
print(f"example matrix: E0 = {E0:.3f} GPa, nu0 = {nu0:.2f}, p = {p_film:.2f}")
print(f"matrix K0 = {K0:.4f} GPa, G0 = {G0:.4f} GPa")
print(f"film K = {K_film:.4f} GPa, G = {G_film:.4f} GPa")
print(f"film E = {E_film:.4f} GPa, nu = {nu_film:.4f}")
print(f"film E = {E_film / atomic_pressure_GPa:.4e} hartree/bohr^3")
print(f"film biaxial modulus = {in_plane:.4f} GPa")
print(f"film plane-strain modulus = {plane_strain:.4f} GPa")
print(f"Mori-Tanaka E at same p = {E0 * (1 - p_film) / (1 + p_film):.4f} GPa")
print(f"nu0 = 0.30, p = {p_film:.2f}: E/E0 = {E_other:.6f},"
      f" nu = {nu_other:.6f}")
print("all good")
```

Running it gives:

```
pore strain factors at nu = 0.2: P = 2.000000, Q = 2.000000
smallest max(P,Q) on grid = 2.000000 at nu = 0.200
matrix nu0 = 0.2: p, E/E0 self-consistent, nu, E/E0 Mori-Tanaka
  0.05  0.900000  0.200000  0.904762
  0.10  0.800000  0.200000  0.818182
  0.20  0.600000  0.200000  0.666667
  0.30  0.400000  0.200000  0.538462
  0.40  0.200000  0.200000  0.428571
  0.45  0.100000  0.200000  0.379310
  0.49  0.020000  0.200000  0.342282
hollow sphere, nu0 = 0.2: p, K/K0, pore strain / mean strain
  0.10  0.818182  1.818182
  0.30  0.538462  1.538462
  0.50  0.333333  1.333333
  0.70  0.176471  1.176471
near threshold: nu0, p, E/E0, effective nu
  0.00  0.4900  0.020579  0.193218
  0.00  0.4999  0.000206  0.199931
  0.10  0.4900  0.020279  0.196662
  0.10  0.4999  0.000203  0.199966
  0.30  0.4900  0.019741  0.203244
  0.30  0.4999  0.000197  0.200033
  0.45  0.4900  0.019385  0.207954
  0.45  0.4999  0.000193  0.200081
example matrix: E0 = 10.000 GPa, nu0 = 0.20, p = 0.30
matrix K0 = 5.5556 GPa, G0 = 4.1667 GPa
film K = 2.2222 GPa, G = 1.6667 GPa
film E = 4.0000 GPa, nu = 0.2000
film E = 1.3596e-04 hartree/bohr^3
film biaxial modulus = 5.0000 GPa
film plane-strain modulus = 4.1667 GPa
Mori-Tanaka E at same p = 5.3846 GPa
nu0 = 0.30, p = 0.30: E/E0 = 0.398342, nu = 0.252041
all good
```
